# Yukawa Forces in Hydrogenic Atoms: Level Shifts and the Best-Probed Ranges: a numerical check

```python
"""
Yukawa correction to a nonrelativistic hydrogenic atom.

Potential in scaled units: V(r) = -(1 + eps*exp(-kappa*r))/r
  length unit a = hbar/(m c Z alpha), energy unit E_u = m c^2 (Z alpha)^2,
  m = reduced mass, kappa = a/lambda, lambda = range of the new force.
Result under test, first order in eps, with s = n*kappa/2:
  shift(n,l) = -(eps/n^2) (1+s)^(-2n)
               * sum_i C(n-l-1,i) C(n+l,i) s^(2i)
Also tested: contact limit, absorption into alpha, and the ranges at which
two alpha-independent observables respond most strongly.
"""
from math import comb, factorial, pi
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre

NODES, WEIGHTS = np.polynomial.laguerre.laggauss(24)


def density_without_exponential(n, l, r):
    """Radial probability density r^2 R^2, divided by exp(-2r/n)."""
    rho = 2 * r / n
    norm = (2 / n) * factorial(n - l - 1) / (2 * n * factorial(n + l))
    return norm * rho**(2*l + 2) * eval_genlaguerre(n-l-1, 2*l+1, rho)**2


def yukawa_mean(n, l, kappa):
    """<exp(-kappa r)/r> by Gauss-Laguerre quadrature of the definition."""
    rate = kappa + 2 / n
    r = NODES / rate
    return np.sum(WEIGHTS * density_without_exponential(n, l, r) / r) / rate


def closed_mean(n, l, kappa):
    """<exp(-kappa r)/r> from the derived finite sum."""
    s = n * kappa / 2
    total = sum(comb(n-l-1, i) * comb(n+l, i) * s**(2*i) for i in range(n-l))
    return total / (1 + s)**(2*n) / n**2


def full_levels(l, eps, kappa, size=26, eta=0.6):
    """Eigenvalues of the complete Hamiltonian in a Laguerre basis."""
    x, w = np.polynomial.laguerre.laggauss(64)
    r, w = x / (2 * eta), w / (2 * eta)
    b = 2 * l + 2
    functions, slopes = [], []
    for k in range(size):
        norm = np.sqrt(2 * eta * factorial(k) / factorial(k + b))
        lag = eval_genlaguerre(k, b, x)
        lower = eval_genlaguerre(k-1, b+1, x) if k > 0 else np.zeros_like(x)
        functions.append(norm * x**(l+1) * lag)
        slopes.append(norm*2*eta * x**l * ((l + 1 - x/2)*lag - x*lower))
    f, d = np.array(functions), np.array(slopes)
    potential = l*(l+1)/(2*r**2) - (1 + eps*np.exp(-kappa*r))/r
    h = 0.5 * (d * w) @ d.T + (f * w * potential) @ f.T
    return eigh((h + h.T) / 2, eigvals_only=True)


# Closed form against the defining integral
largest_error = 0.0
for n in range(1, 7):
    for l in range(n):
        for kappa in (1e-3, 0.1, 0.7, 3.0, 40.0, 1e3):
            direct = yukawa_mean(n, l, kappa)
            error = abs(closed_mean(n, l, kappa) / direct - 1)
            largest_error = max(largest_error, error)
assert largest_error < 1e-9

# First-order shift against the full Hamiltonian; the central difference
# leaves a relative error of order step^2 times a level-dependent factor
LEVELS = {"1S": (1, 0), "2S": (2, 0), "3S": (3, 0), "2P": (2, 1)}
step = 1e-3
second_ratio = 0.0
for kappa in (0.4, 1.0, 3.0):
    for n, l in LEVELS.values():
        index = n - l - 1
        up = full_levels(l, step, kappa)[index]
        down = full_levels(l, -step, kappa)[index]
        middle = full_levels(l, 0.0, kappa)[index]
        slope = (up - down) / (2 * step)
        assert abs(slope / -closed_mean(n, l, kappa) - 1) < 1e-4
        curvature = (up + down - 2 * middle) / (2 * step**2)
        second_ratio = max(second_ratio, abs(curvature / slope))

# Short range: power law for every l, and the S-state expansion
for n in range(1, 6):
    for l in range(n):
        kappa = 1e5
        limit = comb(n+l, 2*l+1) * (2/(n*kappa))**(2*l+2) / n**2
        assert abs(yukawa_mean(n, l, kappa) / limit - 1) < 1e-4
    kappa = 1e3
    density_at_origin = density_without_exponential(n, 0, 1e-9)/1e-18/(4*pi)
    contact = 4 * pi * density_at_origin / kappa**2
    assert abs(contact * n**3 * kappa**2 / 4 - 1) < 1e-7
    ratio = yukawa_mean(n, 0, kappa) * n**3 * kappa**2 / 4
    coefficient = (ratio - 1 + 4/kappa) * kappa**2
    assert abs(coefficient - (10 + 2/n**2)) < 0.1

# Long range: a finite eps acts as a larger alpha plus a common constant
eps, kappa = 0.05, 1e-3
for n, l in LEVELS.values():
    energy = full_levels(l, eps, kappa)[n-l-1]
    residual = energy + (1+eps)**2 / (2*n**2) - eps*kappa
    mean_r = (3*n**2 - l*(l+1)) / 2 / (1+eps)
    assert abs(residual / (-eps*kappa**2*mean_r/2) - 1) < 0.02


# Radius known: response of E(2P)-E(2S)
def splitting_response(kappa):
    return yukawa_mean(2, 0, kappa) - yukawa_mean(2, 1, kappa)


def find_window(response):
    """Position, height and half-height edges of the maximum, in kappa."""
    best = minimize_scalar(lambda t: -response(np.exp(t)), bounds=(-4, 4),
                           method="bounded", options={"xatol": 1e-9})
    peak, height = np.exp(best.x), -best.fun

    def excess(k):
        return response(k) - height/2
    return peak, height, brentq(excess, 1e-3, peak), brentq(excess, peak, 1e3)


for kappa in (0.01, 0.3, 1.0, 5.0, 100.0):
    formula = kappa**2 / (2 * (1+kappa)**4)
    assert abs(splitting_response(kappa) / formula - 1) < 1e-8
split_window = find_window(splitting_response)
assert abs(split_window[0] - 1) < 1e-5
assert abs(split_window[1] - 1/32) < 1e-10
assert abs(split_window[2] * split_window[3] - 1) < 1e-7

# Radius fitted: combination blind to constant, 1/n^2 and S-only 1/n^3
c1, c2, c3 = sp.symbols("c1 c2 c3")
solution = sp.solve([
    c1 + c2 + c3 + 1,
    c1 + c2/4 + c3/9 + sp.Rational(1, 4),
    c1 + c2/8 + c3/27], [c1, c2, c3])
MIX = {"1S": solution[c1], "2S": solution[c2], "3S": solution[c3],
       "2P": sp.Integer(1)}


def combine(function):
    return sum(float(MIX[name]) * function(*LEVELS[name]) for name in MIX)


def combination_response(kappa):
    return combine(lambda n, l: yukawa_mean(n, l, kappa))


# A charged-shell nucleus must drop out of the combination
shell = 0.01


def shell_shift(n, l):
    return quad(lambda r: density_without_exponential(n, l, r)
                * np.exp(-2*r/n) * (1/r - 1/shell), 0, shell,
                epsabs=0, epsrel=1e-11)[0]


for n in (1, 2, 3):
    assert abs(shell_shift(n, 0) / (2*shell**2/(3*n**3)) - 1) < 0.02
assert abs(combine(shell_shift)) < 1e-3 * shell_shift(1, 0)

# Full-Hamiltonian test of the combination's response
kappa = 0.4
full_slope = combine(lambda n, l: (full_levels(l, step, kappa)[n-l-1]
                     - full_levels(l, -step, kappa)[n-l-1]) / (2*step))
assert abs(full_slope / -combination_response(kappa) - 1) < 1e-3

# Power-law tails of the combination
long_tail = combine(lambda n, l: (3*n**2 - l*(l+1)) / 4)
short_tail = combine(lambda n, l: 8/n**5 if l == 0 else 0.25)
assert abs(combination_response(1e-4) / 1e-8 / long_tail - 1) < 0.01
assert abs(combination_response(1e4) * 1e16 / short_tail - 1) < 0.01

# Exact root counting: no sign change and one stationary point
x = sp.symbols("x", positive=True)
symbolic = sum(MIX[name] * closed_mean(*LEVELS[name], x) for name in MIX)


def positive_roots(expression):
    numerator = sp.fraction(sp.cancel(sp.together(expression)))[0]
    reduced = sp.Poly(numerator, x).terms_gcd()[1]
    return reduced.count_roots(0, None)


sign_changes = positive_roots(symbolic)
stationary_points = positive_roots(sp.diff(symbolic, x))
assert sign_changes == 0 and combination_response(1.0) > 0
assert stationary_points == 1
mix_window = find_window(combination_response)


# Worked example: ordinary and muonic hydrogen
def atom_units(mass):
    reduced = mass * const.m_p / (mass + const.m_p)
    length = const.hbar / (reduced * const.c * const.alpha)
    return length, reduced * const.c**2 * const.alpha**2


muon_mass = const.physical_constants["muon mass"][0]
a_e, unit_e = atom_units(const.m_e)
a_mu, unit_mu = atom_units(muon_mass)
unit_khz = unit_e / const.h / 1e3
eps_example, sigma_khz = 1e-10, 10.0
scale = eps_example * unit_khz
hbar_c_ev = const.hbar * const.c / const.e

print(f"closed form, largest relative error: {largest_error:.1e}")
print(f"largest |second/first order| per eps: {second_ratio:.3f}")
print(f"hydrogen: a = {a_e*1e12:.4f} pm, E_u/h = {unit_khz:.6e} kHz")
print(f"example eps = {eps_example:.1e}, g = {eps_example*const.alpha:.3e}")
print("shifts in kHz; contact = short-range estimate for 1S")
print("lambda/a      1S         2S         2P      contact    2S-1S")
for ratio in (0.01, 0.1, 1.0, 10.0, 100.0, 1000.0):
    k = 1 / ratio
    s1, s2, p2 = (-scale*yukawa_mean(*LEVELS[q], k)
                  for q in ("1S", "2S", "2P"))
    print(f"{ratio:7g} {s1:10.3e} {s2:10.3e} {p2:10.3e} "
          f"{-4*scale/k**2:10.3e} {s2-s1:10.3e}")
print(f"2S-1S shift from alpha(1+eps): {0.75*scale:.3f} kHz")
print("combination D coefficients: "
      + ", ".join(f"{name} {MIX[name]}" for name in MIX))
print(f"D tails: {long_tail:.4f} kappa^2, {short_tail:.4f} kappa^-4")
print(f"D response: sign changes {sign_changes}, "
      f"stationary points {stationary_points}")
print(f"assumed error of each observable: {sigma_khz:.0f} kHz")
print("reach in eps: lambda/a, from 2P-2S, from D")
for ratio in (0.01, 0.1, 1.0, 10.0, 100.0, 1000.0):
    k = 1 / ratio
    reach_split = sigma_khz / unit_khz / splitting_response(k)
    reach_mix = sigma_khz / unit_khz / combination_response(k)
    print(f"{ratio:7g} {reach_split:10.3e} {reach_mix:10.3e}")
for label, window in (("2P-2S", split_window), ("D", mix_window)):
    peak, height, low, high = window
    best_range = a_e / peak
    best_eps = sigma_khz / unit_khz / height
    print(f"{label}: best lambda/a = {1/peak:.4f}, response = {height:.5f}")
    print(f"  half-maximum lambda/a: {1/high:.4f} to {1/low:.4f}")
    print(f"  best lambda = {best_range*1e12:.2f} pm, "
          f"mediator = {hbar_c_ev/best_range/1e3:.3f} keV")
    print(f"  best reach: eps = {best_eps:.3e}, "
          f"g = {best_eps*const.alpha:.3e}")
mu_range = a_mu / split_window[0]
print(f"muonic hydrogen: a = {a_mu*1e15:.2f} fm, "
      f"a ratio e/mu = {a_e/a_mu:.2f}")
print(f"  2P-2S best lambda = {mu_range*1e15:.2f} fm, "
      f"mediator = {hbar_c_ev/mu_range/1e6:.4f} MeV")
print(f"  peak splitting shift / eps = "
      f"{unit_mu/const.e*split_window[1]:.2f} eV")
print("all tests passed")
```

Output:

```
closed form, largest relative error: 3.7e-14
largest |second/first order| per eps: 0.626
hydrogen: a = 52.9465 pm, E_u/h = 6.576102e+12 kHz
example eps = 1.0e-10, g = 7.297e-13
shifts in kHz; contact = short-range estimate for 1S
lambda/a      1S         2S         2P      contact    2S-1S
   0.01 -2.528e-01 -3.160e-02 -1.580e-06 -2.630e-01  2.212e-01
    0.1 -1.827e+01 -2.257e+00 -1.123e-02 -2.630e+01  1.601e+01
      1 -2.923e+02 -3.083e+01 -1.028e+01 -2.630e+03  2.614e+02
     10 -5.965e+02 -1.145e+02 -1.123e+02 -2.630e+05  4.819e+02
    100 -6.511e+02 -1.580e+02 -1.580e+02 -2.630e+07  4.931e+02
   1000 -6.570e+02 -1.637e+02 -1.637e+02 -2.630e+09  4.932e+02
2S-1S shift from alpha(1+eps): 493.208 kHz
combination D coefficients: 1S 5/16, 2S -3, 3S 27/16, 2P 1
D tails: 5.1250 kappa^2, 2.0556 kappa^-4
D response: sign changes 0, stationary points 1
assumed error of each observable: 10 kHz
reach in eps: lambda/a, from 2P-2S, from D
   0.01  3.165e-08  7.879e-05
    0.1  4.453e-10  1.338e-08
      1  4.866e-11  4.145e-11
     10  4.453e-10  6.383e-11
    100  3.165e-08  3.221e-09
   1000  3.053e-06  2.992e-07
2P-2S: best lambda/a = 1.0000, response = 0.03125
  half-maximum lambda/a: 0.2977 to 3.3592
  best lambda = 52.95 pm, mediator = 3.727 keV
  best reach: eps = 4.866e-11, g = 3.551e-13
D: best lambda/a = 2.5227, response = 0.06405
  half-maximum lambda/a: 0.9000 to 7.8299
  best lambda = 133.57 pm, mediator = 1.477 keV
  best reach: eps = 2.374e-11, g = 1.733e-13
muonic hydrogen: a = 284.75 fm, a ratio e/mu = 185.94
  2P-2S best lambda = 284.75 fm, mediator = 0.6930 MeV
  peak splitting shift / eps = 158.03 eV
all tests passed
```
